# Estimating a monolayer's band gap from its peak Seebeck coefficient: a program that tests the result

```python
"""Goldsmid-Sharp gap estimate E_g = 2 e |S|max T for a two-band monolayer.

Result under test (non-degenerate carriers, constant relaxation times):
  peak over doping:  e|S|/k = G(C) + ln(w)/2,  C = A + E_g/(2kT),
  G(C) = sqrt(C(C-1)) - arccosh(sqrt(C)),  A = 2 in two dimensions.
w   = weighted mobility ratio, (mobility * density of states), majority/minority
d   = density-of-states ratio, minority/majority
eta = Fermi level from the majority band edge into the band, in kT
eps = gap in kT.  Seebeck magnitudes are in units of k/e unless labelled.
A peak over temperature in one sample of fixed doping is treated separately.
"""
import numpy as np
from scipy.constants import k, e, hbar, m_e
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import spence

T0 = 500.0
S_peak = 300e-6
kT = k * T0 / e                       # eV
target = S_peak * e / k
rule_gap = 2 * S_peak * T0            # eV
mob_e, mob_h = 600e-4, 100e-4         # m^2/Vs
mass_e, mass_h = 0.10, 0.20           # electron masses
w_n = mob_e * mass_e / (mob_h * mass_h)
d_n = mass_h / mass_e


def maximum(func, low, high):
    res = minimize_scalar(lambda y: -func(y), bounds=(low, high),
                          method="bounded", options={"xatol": 1e-8})
    return res.x, -res.fun


# ---------- non-degenerate carriers ----------
def two_carrier(eta, eps, w, A=2.0):
    """Conductivity-weighted sum of the two one-band Seebeck coefficients."""
    maj, mino = w * np.exp(eta), np.exp(-eta - eps)
    return (maj * (A - eta) - mino * (A + eta + eps)) / (maj + mino)


def G(C):
    return np.sqrt(C * (C - 1)) - np.arccosh(np.sqrt(C))


def classical_doping_gap(w):
    eps = brentq(lambda y: G(2 + y / 2) + np.log(w) / 2 - target, 0.01, 40)
    return eps * kT


# Conductivity-weighted mean carrier energy in kT, for tau ~ E^r
for r in (0, 1):
    top = quad(lambda z: z**(2 + r) * np.exp(-z), 0, np.inf)[0]
    bottom = quad(lambda z: z**(1 + r) * np.exp(-z), 0, np.inf)[0]
    assert abs(top / bottom - (2 + r)) < 1e-8

# Closed two-band curve and both doping peaks against the direct sum
for eps, w, A in ((7.0, 1.0, 2.0), (6.0, 5.0, 2.0), (9.0, 0.2, 3.0)):
    C = A + eps / 2
    for eta in (-5.0, -2.5, 0.5):
        x = np.log(w) + 2 * eta + eps
        closed = C * np.tanh(x / 2) - x / 2 + np.log(w) / 2
        assert abs(closed - two_carrier(eta, eps, w, A)) < 1e-10
    middle = -(eps + np.log(w)) / 2
    eta_pk, maj_peak = maximum(lambda y: two_carrier(y, eps, w, A),
                               middle, middle + 9)
    min_peak = maximum(lambda y: -two_carrier(y, eps, w, A),
                       middle - 9, middle)[1]
    assert abs(maj_peak - G(C) - np.log(w) / 2) < 1e-8
    assert abs(min_peak - G(C) + np.log(w) / 2) < 1e-8
    assert abs(np.cosh(eta_pk - middle)**2 - C) < 1e-4

# First-order shift of the inferred gap with ln(w)
gap_classical = classical_doping_gap(1.0)
C_equal = 2 + gap_classical / (2 * kT)
shift_coefficient = 1 / np.sqrt(1 - 1 / C_equal)
step = 1e-3
numeric = (classical_doping_gap(np.exp(step))
           - classical_doping_gap(np.exp(-step))) / (2 * step * kT)
assert abs(numeric + shift_coefficient) < 1e-5


# Peak over temperature at fixed net doping
def classical_at_T(T, gap, w, d, net):
    """net = (n - p) / N_majority at T0; returns magnitude, eta, eps."""
    eps = gap * e / (k * T)
    half = net * T0 / T / 2
    eta = np.log(half + np.sqrt(half**2 + d * np.exp(-eps)))
    return two_carrier(eta, eps, w), eta, eps


for gap, w, d, net in ((0.30, 3.0, 2.0, 0.15), (0.40, 0.4, 0.5, 0.10)):
    T_pk = maximum(lambda T: classical_at_T(T, gap, w, d, net)[0], 200, 1200)[0]
    _, eta, eps = classical_at_T(T_pk, gap, w, d, net)
    x = np.log(w) + 2 * eta + eps
    nu = np.tanh((x - np.log(w * d)) / 2)
    left = (1 - (2 + eps / 2) / np.cosh(x / 2)**2) * (2 + eps) * nu
    assert abs(left - eps * np.tanh(x / 2)) < 1e-3


def equal_band_half_x(eps):
    return np.arccosh(np.sqrt((2 + eps / 2) * (2 + eps) / 2))


def equal_band_peak(eps):
    y = equal_band_half_x(eps)
    return (2 + eps / 2) * np.tanh(y) - y


eps_T = brentq(lambda y: equal_band_peak(y) - target, 1, 30)
gap_classical_T = eps_T * kT
eta_T = equal_band_half_x(eps_T) - eps_T / 2
net_T = np.exp(eta_T) - np.exp(-eta_T - eps_T)
T_pk, s_pk = maximum(
    lambda T: classical_at_T(T, gap_classical_T, 1, 1, net_T)[0], 200, 1200)
assert abs(T_pk - T0) < 0.05 and abs(s_pk - target) < 1e-6


# ---------- Fermi-Dirac carriers ----------
def F0(y):
    return np.logaddexp(0.0, y)


def F1(y):
    return -spence(1 + np.exp(y))


def seebeck(eta, eps, w):
    h = -eta - eps
    maj = w * (2 * F1(eta) - eta * F0(eta))
    mino = 2 * F1(h) - h * F0(h)
    return (maj - mino) / (w * F0(eta) + F0(h))


def doping_peak(eps, w):
    return maximum(lambda y: seebeck(y, eps, w), -(eps + np.log(w)) / 2, 7.0)


def doping_gap(w):
    return brentq(lambda g: doping_peak(g / kT, w)[1] - target, 0.02, 0.9)


# Sum over k-space in SI units, with separate masses and relaxation times
def k_space(eta, mass, mobility):
    m = mass * m_e
    tau = mobility * m / e
    kk = np.linspace(0, np.sqrt(2 * m * 50 * k * T0) / hbar, 20001)
    z = (hbar * kk)**2 / (2 * m * k * T0)
    window = 1 / (4 * np.cosh((z - eta) / 2)**2) / (k * T0)
    vx2 = (hbar * kk / m)**2 / 2
    sigma = trapezoid(e**2 * tau * vx2 * window * kk / np.pi, kk)
    heat = trapezoid(e**2 * tau * vx2 * (z - eta) * window * kk / np.pi, kk)
    density = trapezoid(kk / np.pi / (np.exp(z - eta) + 1), kk)
    return sigma, heat, density


for eta, eps in ((-2.0, 7.0), (0.5, 4.0), (-4.0, 7.0)):
    s_e, q_e, n_e = k_space(eta, mass_e, mob_e)
    s_h, q_h, _ = k_space(-eta - eps, mass_h, mob_h)
    assert abs((q_e - q_h) / (s_e + s_h) - seebeck(eta, eps, w_n)) < 1e-5
    formula_n = mass_e * m_e * k * T0 / (np.pi * hbar**2) * F0(eta)
    assert abs(n_e / formula_n - 1) < 1e-5
    assert abs(s_e / (n_e * e * mob_e) - 1) < 1e-5
# The degenerate peak tends to the classical one for a wide gap
assert abs(doping_peak(18.0, 2.0)[1] - G(11.0) - np.log(2) / 2) < 5e-3


def sample_at_T(T, gap, drift, w, d, eta0):
    """Fixed net doping, set by eta0 at T0; drift = dE_g/dT in eV/K."""
    net = (F0(eta0) - d * F0(-eta0 - gap / kT)) * T0 / T
    eps = (gap + drift * (T - T0)) * e / (k * T)
    eta = brentq(lambda y: F0(y) - d * F0(-y - eps) - net, -eps - 10, 40,
                 xtol=1e-13)
    return seebeck(eta, eps, w)


def temperature_gap(w, d, drift=0.0):
    """Gap and eta at T0 for which the temperature peak is S_peak at T0."""
    def eta_for(gap):
        eps = gap / kT
        start = doping_peak(eps, w)[0]
        return brentq(lambda y: seebeck(y, eps, w) - target, start, 10)

    def slope(gap):
        eta0 = eta_for(gap)
        return (sample_at_T(T0 + 1, gap, drift, w, d, eta0)
                - sample_at_T(T0 - 1, gap, drift, w, d, eta0))

    low = doping_gap(w)
    gap = brentq(slope, low + 1e-5, low + 0.3)
    eta0 = eta_for(gap)
    temps = np.arange(250.0, 901.0, 10.0)
    curve = [sample_at_T(T, gap, drift, w, d, eta0) for T in temps]
    assert abs(temps[int(np.argmax(curve))] - T0) < 10.1
    assert abs(max(curve) - target) < 2e-3
    return gap, eta0


ratios = (0.1, 1 / 3, 1.0, 3.0, 10.0)
table = [(w, doping_gap(w), temperature_gap(w, 1.0)[0]) for w in ratios]
for column in (1, 2):
    values = [row[column] for row in table]
    assert all(a > b for a, b in zip(values, values[1:]))
assert all(row[2] > row[1] for row in table)
gap_equal, gap_equal_T = table[2][1], table[2][2]
assert abs(gap_equal / rule_gap - 1) < 0.05

gap_n, gap_p = doping_gap(w_n), doping_gap(1 / w_n)
gap_n_T, eta_n = temperature_gap(w_n, d_n)
gap_p_T, eta_p = temperature_gap(1 / w_n, 1 / d_n)


def net_doping(gap, eta, mass, d):
    states = mass * m_e * k * T0 / (np.pi * hbar**2)
    return states * (F0(eta) - d * F0(-eta - gap / kT)) * 1e-4


dop_n = net_doping(gap_n_T, eta_n, mass_e, d_n)
dop_p = net_doping(gap_p_T, eta_p, mass_h, 1 / d_n)

# Cure: peaks of both signs for a known gap
known_gap = 0.30
peak_n = doping_peak(known_gap / kT, w_n)[1]
peak_p = doping_peak(known_gap / kT, 1 / w_n)[1]
peak_mean = (peak_n + peak_p) / 2
w_found = np.exp(peak_n - peak_p)
assert abs(peak_mean / doping_peak(known_gap / kT, 1.0)[1] - 1) < 0.02
assert abs(w_found / w_n - 1) < 0.15

# ---------- neglected effects ----------
z_grid = np.linspace(0, 60, 4001)


def kernel_gap(kernel):
    """Gap from the doping peak for equal bands with transport function kernel."""
    def peak(gap):
        eps = gap / kT
        K = kernel(z_grid, eps / 2)

        def moments(y):
            weight = K / (4 * np.cosh((z_grid - y) / 2)**2)
            return (trapezoid(weight, z_grid),
                    trapezoid(weight * (z_grid - y), z_grid))

        def magnitude(eta):
            a0, a1 = moments(eta)
            b0, b1 = moments(-eta - eps)
            return (a1 - b1) / (a0 + b0)
        return maximum(magnitude, -eps / 2, 7.0)[1]
    return brentq(lambda g: peak(g) - target, 0.02, 0.9, xtol=1e-7)


assert abs(kernel_gap(lambda z, h: z) - gap_equal) < 1e-4
gap_impurity = kernel_gap(lambda z, h: z**2)
gap_dirac = kernel_gap(lambda z, h: z * (z + 2 * h) / (z + h))
gap_dirac_dos = kernel_gap(lambda z, h: z * (z + 2 * h) / (z + h)**2)
drift = -1e-4
gap_drift = temperature_gap(1.0, 1.0, drift)[0]
tau_e, tau_h = mob_e * mass_e * m_e / e, mob_h * mass_h * m_e / e

uV = k / e * 1e6
print(f"Input peak Seebeck magnitude: {S_peak*1e6:.0f} uV/K")
print(f"Input peak temperature: {T0:.0f} K")
print(f"k/e: {uV:.3f} uV/K;  kT at peak: {kT:.5f} eV")
print(f"Reduced Seebeck e|S|/k: {target:.4f}")
print(f"Goldsmid-Sharp gap: {rule_gap:.3f} eV = {rule_gap*e:.3e} J")
print(f"Rule gap over kT: {rule_gap/kT:.3f}")
print("Equal weighted mobilities:")
print(f" doping peak, classical: gap {gap_classical:.4f} eV, C {C_equal:.3f}")
print(f" doping peak, Fermi-Dirac: gap {gap_equal:.4f} eV")
print(f" temperature peak, classical: gap {gap_classical_T:.4f} eV")
print(f" temperature peak, Fermi-Dirac: gap {gap_equal_T:.4f} eV")
print(f"Inferred-gap shift per unit ln w: {-shift_coefficient:.3f} kT"
      f" = {-shift_coefficient*kT:.4f} eV")
print("Fermi-Dirac gaps, equal densities of states:")
print(" w (maj/min)   doping peak eV   temperature peak eV")
for w, g1, g2 in table:
    print(f" {w:8.3f}      {g1:8.4f}         {g2:8.4f}")
print(f"Mobilities e, h: {mob_e*1e4:.0f}, {mob_h*1e4:.0f} cm2/Vs")
print(f"Masses e, h: {mass_e:.2f}, {mass_h:.2f} electron masses")
print(f"Bare mobility ratio: {mob_e/mob_h:.2f};  weighted ratio: {w_n:.2f}")
print(f"kT ln(weighted ratio): {kT*np.log(w_n):.4f} eV")
print(f"kT ln(bare ratio): {kT*np.log(mob_e/mob_h):.4f} eV")
print(f"n-type gap, doping peak: {gap_n:.4f} eV")
print(f"p-type gap, doping peak: {gap_p:.4f} eV")
print(f"n-type gap, temperature peak: {gap_n_T:.4f} eV")
print(f"p-type gap, temperature peak: {gap_p_T:.4f} eV")
print(f"Fermi level from band edge, n, p: {eta_n:.2f}, {eta_p:.2f} kT")
print(f"Net doping, n, p: {dop_n:.2e}, {dop_p:.2e} cm^-2")
print(f"Two-sign check, known gap: {known_gap:.2f} eV")
print(f" doping peaks n, p, mean: {peak_n*uV:.1f}, {peak_p*uV:.1f},"
      f" {peak_mean*uV:.1f} uV/K")
print(f" rule gaps n, p, mean: {2*peak_n*kT:.4f}, {2*peak_p*kT:.4f},"
      f" {2*peak_mean*kT:.4f} eV")
print(f" weighted ratio from difference: {w_found:.2f}")
print("Neglected effects (gaps are for equal bands):")
print(f" impurity scattering tau~E, doping peak: {gap_impurity:.4f} eV")
print(f" Dirac bands, constant tau, doping peak: {gap_dirac:.4f} eV")
print(f" Dirac bands, tau~1/DOS, doping peak: {gap_dirac_dos:.4f} eV")
print(f" gap drift {drift*1e3:.2f} meV/K, temperature peak:"
      f" {gap_drift:.4f} eV at 500 K")
print(f" relaxation times e, h: {tau_e*1e15:.1f}, {tau_h*1e15:.1f} fs")
print(f" half-widths hbar/(2 tau) for isotropic scattering e, h: {hbar/(2*tau_e)/e:.4f},"
      f" {hbar/(2*tau_h)/e:.4f} eV")
print("checks complete")
```

Running it gives:

```
Input peak Seebeck magnitude: 300 uV/K
Input peak temperature: 500 K
k/e: 86.173 uV/K;  kT at peak: 0.04309 eV
Reduced Seebeck e|S|/k: 3.4814
Goldsmid-Sharp gap: 0.300 eV = 4.807e-20 J
Rule gap over kT: 6.963
Equal weighted mobilities:
 doping peak, classical: gap 0.3019 eV, C 5.503
 doping peak, Fermi-Dirac: gap 0.2988 eV
 temperature peak, classical: gap 0.3413 eV
 temperature peak, Fermi-Dirac: gap 0.3367 eV
Inferred-gap shift per unit ln w: -1.105 kT = -0.0476 eV
Fermi-Dirac gaps, equal densities of states:
 w (maj/min)   doping peak eV   temperature peak eV
    0.100        0.4074           0.4513
    0.333        0.3509           0.3912
    1.000        0.2988           0.3367
    3.000        0.2458           0.2848
   10.000        0.1856           0.2381
Mobilities e, h: 600, 100 cm2/Vs
Masses e, h: 0.10, 0.20 electron masses
Bare mobility ratio: 6.00;  weighted ratio: 3.00
kT ln(weighted ratio): 0.0473 eV
kT ln(bare ratio): 0.0772 eV
n-type gap, doping peak: 0.2458 eV
p-type gap, doping peak: 0.3509 eV
n-type gap, temperature peak: 0.2926 eV
p-type gap, temperature peak: 0.3908 eV
Fermi level from band edge, n, p: -1.46, -1.47 kT
Net doping, n, p: 3.60e+11, 7.44e+11 cm^-2
Two-sign check, known gap: 0.30 eV
 doping peaks n, p, mean: 347.4, 255.6, 301.5 uV/K
 rule gaps n, p, mean: 0.3474, 0.2556, 0.3015 eV
 weighted ratio from difference: 2.90
Neglected effects (gaps are for equal bands):
 impurity scattering tau~E, doping peak: 0.2072 eV
 Dirac bands, constant tau, doping peak: 0.3095 eV
 Dirac bands, tau~1/DOS, doping peak: 0.3328 eV
 gap drift -0.10 meV/K, temperature peak: 0.3413 eV at 500 K
 relaxation times e, h: 34.1, 11.4 fs
 half-widths hbar/(2 tau) for isotropic scattering e, h: 0.0096, 0.0289 eV
checks complete
```
